# Kohn anomaly in two dimensions

**Premises and conventions.** Electrons of density $n$ per area fill $g$ identical copies (spins times valleys) of the parabolic band $\varepsilon_k=\hbar^2k^2/2m$, with $k$ measured from the valley centre. The temperature is zero, the electrons respond statically, transitions between valleys are left out, and the overlap of Bloch states within a valley is set to one. The density response $\chi$ is defined by $\delta n=\chi V$, where $V$ is a potential energy. $N(0)$ is the density of states per area at the Fermi energy, summed over all $g$ copies.

**Result.** The response of independent electrons is

$$\chi_0(q)=-N(0)\times\begin{cases}1, & 0<q\le 2k_F\\[2pt] 1-\sqrt{1-4k_F^2/q^2}, & q>2k_F.\end{cases}$$

Let a lattice wave of amplitude $u$ produce a potential of amplitude $D(q)u$ in every valley. Let $\rho$ be the mass per area and $\Omega(q)$ the frequency without the response of these electrons. Then

$$\omega^2=\Omega^2+\frac{D^2}{\rho}\,\chi(q),$$

with $\chi=\chi_0$ for independent electrons. For independent electrons, or with their Coulomb interaction treated in the random-phase approximation, if $\Omega$ and $D$ are smooth near $2k_F$ and $D(2k_F)\neq0$, then $\omega^2$ has a one-sided cusp there: it is smooth from below and rises as $\sqrt{q-2k_F}$ from above. The seven problems prove this and apply it to a model of an electron-doped MoS₂ monolayer.

## Problem 1. Fermi wave vector and density of states

**Show that**

$$k_F=\sqrt{\frac{4\pi n}{g}},\qquad N(0)=\frac{gm}{2\pi\hbar^2}.$$

**Solution.** Each copy has $1/(2\pi)^2$ states per area and per area of $k$ space. The filled disc therefore holds

$$n=g\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{gk_F^2}{4\pi},$$

which gives $k_F$. With $k_F^2=2mE_F/\hbar^2$ this reads $n=gmE_F/(2\pi\hbar^2)$. Its derivative with respect to $E_F$ is $N(0)$, which does not depend on the density.

## Problem 2. Reduction of the response to one integral

First-order perturbation theory gives

$$\chi_0(q)=g\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}},$$

where $f$ is 1 inside the Fermi circle and 0 outside.

**Show that**, with $x=q/2k_F$,

$$\chi_0=-N(0)\,\frac{I(x)}{\pi x},\qquad I(x)=\mathrm P\!\!\int_{-1}^{1}\frac{\sqrt{1-s^2}}{s+x}\,ds,$$

where P denotes the principal value.

**Solution.** Cut out the strip $|\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}|<\eta$ and let $\eta\to0$ at the end. In the term with $f_{\mathbf k+\mathbf q}$, substitute $\mathbf k\to-\mathbf k-\mathbf q$. This exchanges the two energies, maps the strip onto itself, and turns the term into a copy of the first. Hence

$$\chi_0=2g\,\mathrm P\!\!\int\!\frac{d^2k}{(2\pi)^2}\frac{f_{\mathbf k}}{\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}}
=-\frac{gm}{\pi^2\hbar^2}\,\mathrm P\!\!\int\! d^2k\,\frac{f_{\mathbf k}}{q^2+2qk_\parallel},$$

where $k_\parallel$ is the component along $\mathbf q$. The strip is symmetric about $k_\parallel=-q/2$, as the principal value requires.

The integrand does not depend on the perpendicular component, whose range has length $2\sqrt{k_F^2-k_\parallel^2}$. Setting $k_\parallel=k_Fs$ gives

$$\chi_0=-\frac{gm}{\pi^2\hbar^2}\,\frac{k_F}{q}\,I(x)=-\frac{gm}{2\pi^2\hbar^2}\,\frac{I(x)}{x}.$$

Inserting $N(0)$ from Problem 1 gives the claim.

## Problem 3. The closed form

**Show that** $I=\pi x$ for $0<x\le1$ and $I=\pi\left(x-\sqrt{x^2-1}\right)$ for $x>1$. The stated $\chi_0(q)$ follows.

**Solution.** Put $s=\cos\theta$ and write $\sin^2\theta=(1-x^2)+(x-\cos\theta)(x+\cos\theta)$. For $x\ne1$,

$$I=\mathrm P\!\!\int_0^\pi\frac{\sin^2\theta}{x+\cos\theta}\,d\theta=(1-x^2)J+\pi x,\qquad J=\mathrm P\!\!\int_0^\pi\frac{d\theta}{x+\cos\theta}.$$

With $t=\tan(\theta/2)$,

$$J=2\,\mathrm P\!\!\int_0^\infty\frac{dt}{(x+1)+(x-1)t^2}.$$

*Case $x>1$.* The integrand has no pole, and the arctangent integral gives $J=\pi/\sqrt{x^2-1}$. Therefore $I=\pi x-\pi\sqrt{x^2-1}$.

*Case $x<1$.* Let $a^2=(1+x)/(1-x)$. Then

$$J=\frac{2}{1-x}\,\mathrm P\!\!\int_0^\infty\frac{dt}{a^2-t^2},$$

and an antiderivative of the integrand is $\frac{1}{2a}\ln\left|\frac{a+t}{a-t}\right|$. It vanishes at $t=0$ and as $t\to\infty$. Its values at $t=a-\delta$ and $t=a+\delta$ differ by an amount that tends to zero with $\delta$. Hence $J=0$ and $I=\pi x$.

*Case $x=1$.* The integrand is $\sin^2\theta/(1+\cos\theta)=1-\cos\theta$, so $I=\pi$.

Dividing by $\pi x$ gives 1 for $x\le1$ and $1-\sqrt{1-1/x^2}$ for $x>1$. Since $1/x^2=4k_F^2/q^2$, this is the stated response.

## Problem 4. The cusp, and the cylindrical Fermi surface

**Show that** (a) just above $2k_F$

$$\chi_0(q)=-N(0)\left[1-\sqrt{\frac{q-2k_F}{k_F}}+O\!\left((q-2k_F)^{3/2}\right)\right],$$

and (b) the same function of the in-plane wave vector describes a layered crystal whose Fermi surface is a cylinder with this parabolic in-plane band.

**Solution.** (a) Set $q=2k_F(1+d)$ with $d>0$. Then

$$1-\frac{4k_F^2}{q^2}=1-\frac1{(1+d)^2}=2d+O(d^2),\qquad 2d=\frac{q-2k_F}{k_F}.$$

The square root gives the expansion. From below the slope of $\chi_0$ is zero. From above it tends to $+\infty$.

(b) Let the layers have spacing $\ell$, let the band energy be independent of $k_z$, and keep the overlaps equal to one. Neither the occupations nor the energy denominators then contain $k_z$ or $q_z$. The additional integral is

$$\int_{-\pi/\ell}^{\pi/\ell}\frac{dk_z}{2\pi}=\frac1\ell .$$

It converts the density of states per area into that per volume, $N(0)/\ell$. The response per volume is $\chi_0(q_\parallel)/\ell$, where $q_\parallel$ is the magnitude of the in-plane wave vector. The cusp lies at $q_\parallel=2k_F$ for every $q_z$.

## Problem 5. From the response to the phonon frequency

**Show that** $\omega^2=\Omega^2+D^2\chi/\rho$.

**Solution.** Consider the standing wave $u(t)\cos(\mathbf q\cdot\mathbf r)$. It produces a potential with the same wave vector and amplitude $V=Du$. Any term of second order in $u$ in the potential is counted in $\Omega$.

Switch the potential on as $\lambda V$, with $\lambda$ running from 0 to 1. By the Hellmann–Feynman theorem the energy per area changes at the rate

$$\frac{dE}{d\lambda}=\left\langle V\cos(\mathbf q\cdot\mathbf r)\;\lambda\chi V\cos(\mathbf q\cdot\mathbf r)\right\rangle=\frac{\lambda}{2}\,\chi V^2 ,$$

where the brackets are a spatial average. Integration over $\lambda$ gives $E=\chi D^2u^2/4$.

The kinetic energy per area is $\rho\dot u^2/4$, and the remaining potential energy is $\rho\Omega^2u^2/4$. The equation of motion is

$$\rho\ddot u=-\left(\rho\Omega^2+D^2\chi\right)u ,$$

which proves the claim. Because $\chi_0<0$, independent electrons lower the frequency. For the cylinder of Problem 4, $\rho$ and $\chi$ are taken per volume and the steps are unchanged.

## Problem 6. Coulomb screening keeps the square root

Let the electrons interact through $v(q)=e^2/(2\varepsilon_0\kappa q)$, the Coulomb interaction in a thin sheet with effective dielectric constant $\kappa$. Treat it in the random-phase approximation, where each electron responds to the external potential plus the mean potential $v\,\delta n$.

**Show that**

$$\chi=\frac{\chi_0}{1-v\chi_0}$$

and that, just above $2k_F$,

$$\omega^2(q)=\omega^2(2k_F)+\frac{D^2N(0)}{\rho\,(1+w)^2}\sqrt{\frac{q-2k_F}{k_F}}+O(q-2k_F),$$

where $w=v(2k_F)N(0)$ and $D$ is taken at $2k_F$.

**Solution.** The relation $\delta n=\chi_0(V+v\,\delta n)$, solved for $\delta n$, gives $\chi$. The argument of Problem 5 holds for this response as well.

Above $2k_F$ write $\chi_0=-N(0)(1-\sigma)$ with $\sigma=\sqrt{1-4k_F^2/q^2}$. At fixed $v=v(2k_F)$,

$$\chi=-N(0)\,\frac{1-\sigma}{1+w(1-\sigma)}=-\frac{N(0)}{1+w}+\frac{N(0)}{(1+w)^2}\,\sigma+O(\sigma^2).$$

By Problem 4, $\sigma^2$ is of order $q-2k_F$. The variation of $\Omega$, $D$ and $v$ with $q$ is of the same order. The term in $\sigma$ is therefore the leading one and gives the stated cusp. Screening divides its coefficient by $(1+w)^2$ and leaves its position and its power unchanged. Setting $w=0$ recovers independent electrons.

## Problem 7. Electron-doped monolayer MoS₂

A model monolayer carries 5 × 10¹³ electrons per cm². Assumed parameters are $g=$ 4 (two spins, two valleys), $m=$ 0.5 $m_e$, $\kappa=$ 5, and a deformation potential $\Xi=$ 5 eV, not yet screened by the doped electrons. The phonon is the in-plane longitudinal acoustic wave, with $D=\Xi q$ as its coupling.

The layer is assumed to keep the in-plane stiffness and lattice constant of bulk 2H-MoS₂. Compiled bulk values are $a=$ 3.16 Å and $c=$ 12.294 Å (300 K; listed by arXiv:1605.07067), and $C_{11}=$ 238 GPa (listed by Enrique Guerrero 2021). The bulk cell contains two layers. The atomic masses are 95.95 amu for Mo and 32.06 amu for S.

**Find** the position of the cusp, the softening $1-\omega^2/\Omega^2$ around it, and the coefficient of the square root.

**Solution.** *Position.* Problem 1 gives $N(0)=$ 4.18 eV⁻¹ nm⁻², $E_F=$ 120 meV and $k_F=$ 1.25 nm⁻¹. The cusp lies at

$2k_F=$ 2.51 nm⁻¹.

At fixed $g$ this wave vector grows as $\sqrt n$.

*Bare wave.* One layer of thickness $c/2$ has the stiffness $Y=C_{11}c/2=$ 146 N/m, with out-of-plane strain excluded. Its mass per area is $\rho=(m_{\rm Mo}+2m_{\rm S})/(\sqrt3a^2/2)$. In the elastic continuum $\rho\Omega^2=Yq^2$, so that $\hbar\Omega(2k_F)=$ 11.4 meV.

*Softening.* Let $S(x)=-\chi_0/N(0)$ with $x=q/2k_F$. Since $D^2$ and $\Omega^2$ both grow as $q^2$, and $v$ falls as $1/q$, Problems 5 and 6 give

$$1-\frac{\omega^2}{\Omega^2}=\frac{\Lambda S}{1+wS/x},\qquad \Lambda=\frac{\Xi^2N(0)}{Y},\qquad w=\frac{e^2N(0)}{4\varepsilon_0\kappa k_F}.$$

The model has $\Lambda=$ 0.114 and $w=$ 3.02.

| $q/2k_F$ | $S$ | $1-\omega^2/\Omega^2$ |
|---|---|---|
| 1/2 | 1 | 0.0163 |
| 1 | 1 | 0.0285 |
| 11/10 | 0.583 | 0.0257 |
| 5/4 | 0.400 | 0.0233 |
| 3/2 | 0.255 | 0.0193 |

Below $2k_F$ the softening $\Lambda/(1+w/x)$ grows smoothly with $q$, because $v$ falls while $S$ stays at 1. Among the tabulated points it is largest at $2k_F$, where the phonon energy is 11.2 meV.

*Cusp.* Just above $2k_F$,

$$\frac{\omega^2}{\Omega^2}=1-\frac{\Lambda}{1+w}+\frac{\Lambda}{(1+w)^2}\sqrt{\frac{q-2k_F}{k_F}}+O(q-2k_F).$$

The coefficient of the square root is 0.00709. Without screening it would be $\Lambda$, larger by the factor $(1+w)^2=$ 16.1. In this model the doped electrons thus weaken the anomaly by screening, while its wave vector remains fixed by the electron density through $2k_F=2\sqrt{\pi n}$.